**Sawyer-Tower circuit: recovered film charge and film voltage**

The charge per area of the film is $\sigma=c_sV_s-n$ and its voltage is $V_F=V-V_s$, where $V$ is the source voltage, $V_s$ the sensor voltage, $c_s$ the sense capacitance per film area and $n$ the charge per area of the middle node. The program integrates the circuit for a model switching film, applies the recovered $V_F(t)$ to a bare film, and asserts that the two charge records agree. It also asserts the series law of slopes, the linearized remanence error, the equality of loop area and switching loss, and the shift $n/c_s$ of the zero-charge crossings. Further assertions cover the recovery of $n$, the charge lost through a leaky meter within one period of the periodic state, with its bound, and the rule for choosing the sensor. In the output for a neutral node, neglecting the sensor voltage overstates the peak film voltage by 12.7% and understates the remanent charge by 3.3%, each relative to its true value. The coercive voltage is unchanged by the plotting error when the node is neutral, but a node charge equal to the switchable polarization shifts both zero crossings of $\sigma$ plotted against $V$ by 0.25 eV. The film without a sensor has a higher coercive voltage, 1.005 instead of 0.925 eV, which is a real effect of the changed drive in this model.

## Verification by program

```python
"""Sawyer-Tower circuit: a ferroelectric film in series with a linear sensor.

Result under test: film charge = c_s*V_s - n, film voltage = V - V_s, and the
errors made when the charge is plotted against the source voltage V instead.
All charges and capacitances are per film area.
  V    source voltage            V_s  voltage across the sense capacitor
  c_s  sense capacitance         n    net charge of the floating middle node
  c_b  background capacitance of the film, P = Ps*p its switchable polarization
  g    conductance of the meter  time is counted in drive periods
Units: e, eV, angstrom; a voltage is the energy in eV of a unit charge.
The film obeys two-state switching kinetics. The circuit is integrated from
current laws; the recovered film voltage is then applied to a bare film.
"""
import math
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp, trapezoid, cumulative_trapezoid
from scipy.interpolate import CubicSpline

# model parameters
thickness = 100.0        # angstrom
eps_background = 30.0
Ps = 0.0125              # e/angstrom^2
amplitude = 3.0          # eV
c_sense = 0.05           # e^2/(eV angstrom^2)
area = 1.0e12            # angstrom^2
rate_max, v_half, v_width = 2000.0, 1.3, 0.1   # 1/period, eV, eV
coulomb = const.e / (4 * math.pi * const.epsilon_0) * 1e10   # eV angstrom
c_b = eps_background / (4 * math.pi * thickness * coulomb)
POINTS = 4001


def rate(v):
    return rate_max / (1.0 + math.exp((v_half - v) / v_width))


def switching(v, p):
    """Time derivative of the reduced polarization p at film voltage v."""
    return rate(v) * (1.0 - p) - rate(-v) * (1.0 + p)


def source(t):
    return amplitude * np.sin(2 * np.pi * t)


def run_circuit(c_s, n=0.0, g=0.0, cycles=4):
    """Integrate the current laws; return V and V_s over the last period."""
    def rhs(t, y):
        p, vs = y
        v = amplitude * math.sin(2 * math.pi * t)
        vdot = 2 * math.pi * amplitude * math.cos(2 * math.pi * t)
        pdot = switching(v - vs, p)
        return [pdot, (c_b * vdot + Ps * pdot - g * vs) / (c_s + c_b)]
    start = [-1.0, (n - Ps) / (c_s + c_b)]
    times = np.linspace(cycles - 1, cycles, POINTS)
    sol = solve_ivp(rhs, (0, cycles), start, method="LSODA", t_eval=times,
                    rtol=1e-9, atol=1e-11, max_step=0.005)
    assert sol.success
    return source(times), sol.y[1]


def bare_film(voltage):
    """Apply a periodic voltage record to the film alone; return charge, P."""
    assert abs(voltage[-1] - voltage[0]) < 1e-5
    record = voltage.copy()
    record[-1] = record[0]
    spline = CubicSpline(np.linspace(0, 1, POINTS), record,
                         bc_type="periodic")
    sol = solve_ivp(lambda t, y: [switching(float(spline(t % 1.0)), y[0])],
                    (0, 2), [-1.0], method="LSODA",
                    t_eval=np.linspace(1, 2, POINTS),
                    rtol=1e-9, atol=1e-11, max_step=0.005)
    assert sol.success
    polarization = Ps * sol.y[0]
    return c_b * record + polarization, polarization


def at_zero(x, y, direction):
    """Value of y where x first passes zero upward (+1) or downward (-1)."""
    s = direction * x
    i = np.where((s[:-1] < 0) & (s[1:] >= 0))[0][0]
    w = -x[i] / (x[i + 1] - x[i])
    return y[i] + w * (y[i + 1] - y[i])


def slope(charge, voltage):
    with np.errstate(divide="ignore", invalid="ignore"):
        return np.gradient(charge) / np.gradient(voltage)


# ---- uncharged node: recovery of charge and film voltage ----
V, Vs = run_circuit(c_sense)
charge = c_sense * Vs
VF = V - Vs
charge_bare, P_bare = bare_film(VF)
mismatch = np.max(np.abs(charge - charge_bare))
assert mismatch < 1e-4 * Ps
# the source waveform on the bare film gives a different charge record
charge_direct, _ = bare_film(V)
mismatch_direct = np.max(np.abs(charge - charge_direct))
assert mismatch_direct > 0.1 * Ps

# zero-charge crossing: the same in both plots when the node is uncharged
vc_true = at_zero(charge_bare, VF, +1)
vc_plot = at_zero(charge, V, +1)
vc_direct = at_zero(charge_direct, V, +1)
assert abs(vc_true - vc_plot) < 1e-3

# series law of slopes at the crossing
c_true = at_zero(charge_bare, slope(charge_bare, VF), +1)
c_app = at_zero(charge, slope(charge, V), +1)
assert c_true > 0
assert abs(c_app * (1 / c_true + 1 / c_sense) - 1) < 1e-2

# remanence and its linearized error
rem_true = at_zero(VF, charge_bare, -1)
rem_plot = at_zero(V, charge, -1)
c_rem = at_zero(VF, slope(charge_bare, VF), -1)
rem_formula = rem_true / (1 + c_rem / c_sense)
assert rem_true - rem_plot > 0.02 * rem_true
assert abs(rem_plot - rem_formula) < 2e-3 * rem_true

# loop area against the energy dissipated in the bare film
area_plot = trapezoid(V, charge)
loss_film = trapezoid(VF, P_bare)
assert abs(area_plot / loss_film - 1) < 1e-3

# linear film (polarization frozen): solve the two node equations directly
matrix = np.array([[1.0, 1.0], [c_b, -c_sense]])
vf_lin, vs_lin = np.linalg.solve(matrix, [amplitude, 0.0])
linear_error = amplitude / vf_lin - 1
assert abs(linear_error - c_b / c_sense) < 1e-12

# ---- sensor shorted at V = 0 with the film poled: charged node ----
n_node = Ps
V2, Vs2 = run_circuit(c_sense, n=n_node)
VF2 = V2 - Vs2
charge2, _ = bare_film(VF2)
assert np.max(np.abs(c_sense * Vs2 - n_node - charge2)) < 1e-4 * Ps
i1, i2 = int(0.30 * (POINTS - 1)), int(0.40 * (POINTS - 1))
sat_slope = c_sense * (Vs2[i1] - Vs2[i2]) / (VF2[i1] - VF2[i2])
n_found = 0.5 * (c_sense * (Vs2.max() + Vs2.min())
                 - sat_slope * (VF2.max() + VF2.min()))
assert abs(n_found / n_node - 1) < 1e-3
true_up, true_down = (at_zero(charge2, VF2, s) for s in (1, -1))
plot_up, plot_down = (at_zero(c_sense * Vs2 - n_found, V2, s)
                      for s in (1, -1))
for a, b in ((plot_up, true_up), (plot_down, true_down)):
    assert abs(a - b - n_node / c_sense) < 2e-3
assert abs(true_up + true_down) / 2 < 0.025

# ---- leaky meter ----
decay_periods = 3.0
g_meter = c_sense / decay_periods
V3, Vs3 = run_circuit(c_sense, n=n_node, g=g_meter, cycles=60)
time = np.linspace(0, 1, POINTS)
charge3, _ = bare_film(V3 - Vs3)
leaked = g_meter * cumulative_trapezoid(Vs3, time, initial=0)
full = c_sense * Vs3 + leaked
full = full - 0.5 * (full.max() + full.min())
mean_vs = trapezoid(Vs3, time)
leak_bound = 0.5 * g_meter * np.max(np.abs(Vs3))
leak_max = np.max(np.abs(leaked))
assert abs(mean_vs) < 1e-4
assert np.max(np.abs(full - charge3)) < 1e-3 * Ps
assert 0.01 * Ps < leak_max <= leak_bound

# ---- sensor designed for a chosen peak fraction ----
fraction = 0.01
c_design = (Ps + c_b * (1 - fraction) * amplitude) / (fraction * amplitude)
V4, Vs4 = run_circuit(c_design)
fraction_found = Vs4.max() / amplitude
assert abs(fraction_found / fraction - 1) < 1e-3

to_uC = const.e * 1e20 * 100     # e/angstrom^2 to microcoulomb/cm^2
to_nF = const.e * 1e9            # e^2/eV to nanofarad
CD, CAP = "e/A^2", "e^2/(eV A^2)"
print("Here A in units means angstrom")
print(f"film thickness: {thickness:.0f} A")
print(f"background permittivity: {eps_background:.0f} (relative)")
print(f"switchable polarization Ps: {Ps:.4f} {CD}")
print(f"source amplitude: {amplitude:.2f} eV")
print(f"film area: {area:.1e} A^2")
print(f"maximum switching rate: {rate_max:.0f} per period")
print(f"half-rate voltage: {v_half:.2f} eV")
print(f"rate width: {v_width:.2f} eV")
print(f"e^2/(4 pi eps0): {coulomb:.4f} eV A")
print(f"background capacitance c_b: {c_b:.6f} {CAP}")
print(f"sense capacitance c_s: {c_sense:.4f} {CAP}")
print(f"whole sense capacitor: {c_sense * area * to_nF:.3f} nF")
print("-- uncharged node --")
print(f"largest charge: {charge.max():.6f} {CD}")
print(f"largest sensor voltage: {Vs.max():.4f} eV")
print(f"largest true film voltage: {VF.max():.4f} eV")
print(f"peak voltage overstated by: {100*(amplitude/VF.max()-1):.2f} %")
print(f"recovered minus bare-film charge, max: {mismatch:.1e} {CD}")
print(f"same, bare film on source wave: {mismatch_direct:.4f} {CD}")
print(f"coercive voltage, true plot: {vc_true:.4f} eV")
print(f"coercive voltage, uncorrected plot: {vc_plot:.4f} eV")
print(f"coercive voltage, film without sensor: {vc_direct:.4f} eV")
print(f"slope at crossing, true: {c_true:.5f} {CAP}")
print(f"slope at crossing, uncorrected: {c_app:.5f} {CAP}")
print(f"remanent charge, true: {rem_true:.6f} {CD}")
print(f"remanent charge, true, converted: {rem_true*to_uC:.3f} uC/cm^2")
print(f"remanent charge, uncorrected: {rem_plot:.6f} {CD}")
print(f"same, converted: {rem_plot*to_uC:.3f} uC/cm^2")
print(f"slope at zero film voltage c_r: {c_rem:.6f} {CAP}")
print(f"remanence from linearized formula: {rem_formula:.6f} {CD}")
print(f"remanence understated by: {100*(1-rem_plot/rem_true):.2f} %")
print(f"loop area, uncorrected plot: {area_plot:.6f} eV/A^2")
print(f"energy lost in bare film: {loss_film:.6f} eV/A^2")
print(f"linear film, voltage overstated by: {100*linear_error:.2f} %")
print("-- charged node --")
print(f"node charge n, set: {n_node:.6f} {CD}")
print(f"node charge n, recovered: {n_found:.6f} {CD}")
print(f"shift n/c_s: {n_node/c_sense:.4f} eV")
print(f"true crossings: {true_up:.4f} and {true_down:.4f} eV")
print(f"crossings of film charge against source voltage: {plot_up:.4f} and {plot_down:.4f} eV")
print(f"film voltage extremes: {VF2.max():.4f} and {VF2.min():.4f} eV")
print("-- leaky meter --")
print(f"sensor decay time c_s/g: {decay_periods:.1f} periods")
print(f"mean sensor voltage: {abs(mean_vs):.1e} eV (magnitude)")
print(f"largest omitted charge within one steady period: {leak_max:.6f} {CD}")
print(f"bound on omitted charge within one steady period: {leak_bound:.6f} {CD}")
print("-- designed sensor --")
print(f"wanted peak fraction: {100*fraction:.2f} %")
print(f"needed sense capacitance: {c_design:.4f} {CAP}")
print(f"whole capacitor: {c_design*area*to_nF:.2f} nF")
print(f"peak fraction found: {100*fraction_found:.4f} %")
print("every check passed")
```

It prints:

```
Here A in units means angstrom
film thickness: 100 A
background permittivity: 30 (relative)
switchable polarization Ps: 0.0125 e/A^2
source amplitude: 3.00 eV
film area: 1.0e+12 A^2
maximum switching rate: 2000 per period
half-rate voltage: 1.30 eV
rate width: 0.10 eV
e^2/(4 pi eps0): 14.3996 eV A
background capacitance c_b: 0.001658 e^2/(eV A^2)
sense capacitance c_s: 0.0500 e^2/(eV A^2)
whole sense capacitor: 8.011 nF
-- uncharged node --
largest charge: 0.016913 e/A^2
largest sensor voltage: 0.3383 eV
largest true film voltage: 2.6617 eV
peak voltage overstated by: 12.71 %
recovered minus bare-film charge, max: 3.2e-10 e/A^2
same, bare film on source wave: 0.0057 e/A^2
coercive voltage, true plot: 0.9248 eV
coercive voltage, uncorrected plot: 0.9248 eV
coercive voltage, film without sensor: 1.0050 eV
slope at crossing, true: 0.13302 e^2/(eV A^2)
slope at crossing, uncorrected: 0.03634 e^2/(eV A^2)
remanent charge, true: 0.012499 e/A^2
remanent charge, true, converted: 20.026 uC/cm^2
remanent charge, uncorrected: 0.012092 e/A^2
same, converted: 19.374 uC/cm^2
slope at zero film voltage c_r: 0.001664 e^2/(eV A^2)
remanence from linearized formula: 0.012097 e/A^2
remanence understated by: 3.26 %
loop area, uncorrected plot: 0.046553 eV/A^2
energy lost in bare film: 0.046553 eV/A^2
linear film, voltage overstated by: 3.32 %
-- charged node --
node charge n, set: 0.012500 e/A^2
node charge n, recovered: 0.012500 e/A^2
shift n/c_s: 0.2500 eV
true crossings: 0.9219 and -0.9268 eV
crossings of film charge against source voltage: 1.1719 and -0.6768 eV
film voltage extremes: 2.4198 and -2.9037 eV
-- leaky meter --
sensor decay time c_s/g: 3.0 periods
mean sensor voltage: 1.3e-09 eV (magnitude)
largest omitted charge within one steady period: 0.002259 e/A^2
bound on omitted charge within one steady period: 0.002859 e/A^2
-- designed sensor --
wanted peak fraction: 1.00 %
needed sense capacitance: 0.5808 e^2/(eV A^2)
whole capacitor: 93.05 nF
peak fraction found: 1.0000 %
every check passed
```
